# The transmission prefactor of a thick rectangular barrier, derived two ways

## A case simple enough to see through

Let an electron meet a flat barrier of height \(V\) and thickness \(d\), with the same mass \(m\) everywhere and energy \(E=V/2\). Outside, the wavevector is \(k=\sqrt{2mE}/\hbar\). Inside, the wave grows or decays at the rate \(\kappa=\sqrt{2m(V-E)}/\hbar\). At this energy \(k=\kappa\).

Take the transmitted wave as \(t\,e^{ik(z-d)}\). At the exit, \(z=d\), its value is \(t\) and its slope is \(ikt=i\kappa t\). The solution inside with that value and slope is

\[
\psi=t\,[\cosh\kappa(z-d)+i\sinh\kappa(z-d)].
\]

At the entrance, \(z=0\), this gives

\[
\psi(0)=t(\cosh\kappa d-i\sinh\kappa d),\qquad
\psi'(0)=i\kappa t(\cosh\kappa d+i\sinh\kappa d).
\]

To the left, \(\psi=e^{ikz}+Re^{-ikz}\), so the incident amplitude is \(1=\tfrac12[\psi(0)+\psi'(0)/(ik)]\). The two sinh terms cancel and leave \(1=t\cosh\kappa d\). Therefore

\[
T=|t|^2=\frac{1}{\cosh^2\kappa d}\;\to\;4e^{-2\kappa d}\qquad(\kappa d\gg1).
\]

The exponential comes from crossing the barrier and the 4 from joining the waves at its two faces. The 4 is no probability: it multiplies a small exponential, and \(T\) itself stays below 1. What replaces it when masses and energy are general?

## The model and its matching conditions

Let the two electrodes be identical, with effective mass \(m_e\), and let the barrier have mass \(m_b\). Energy is measured from the electrode band edge, with \(0<E<V\). Each layer has one parabolic band, the interfaces are abrupt, the motion is coherent and elastic, and there is no field. At normal incidence the envelope function obeys

\[
-\frac{\hbar^2}{2}\frac{d}{dz}\!\left(\frac1{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi .
\]

This ordering of mass and derivatives is a modelling choice that makes the Hamiltonian Hermitian. Integrate the equation from just left to just right of an interface. The terms in \(V\psi\) and \(E\psi\) are finite, so their integrals vanish with the interval, and \(\psi'/m\) has no jump. Nor can \(\psi\) jump: its slope would contain a delta function, whose further derivative nothing in the equation could balance. The BenDaniel-Duke conditions are thus

\[
\psi\ \text{continuous},\qquad \frac{1}{m}\psi'\ \text{continuous}.
\]

They make the current \(j=\hbar\,\mathrm{Im}(\psi^*\psi'/m)\) continuous. If \(\psi'\) were made continuous instead, \(\mathrm{Im}(\psi^*\psi')\) would be the same on both sides, and the current inside the barrier would be \(m_e/m_b\) times that outside. Current conservation does not single out this ordering, however. The operator \(m^{-1/2}p^2m^{-1/2}/2\) is also Hermitian; it makes \(\psi/\sqrt m\) and \(\psi'/\sqrt m\) continuous, conserves the current, and replaces the ratio \(r\) defined below by \(\kappa/k\).

The wavevector and decay constant are now

\[
k=\frac{\sqrt{2m_eE}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.
\]

The barrier wavevector is imaginary, \(i\kappa\). Its magnitude enters the ratio

\[
r=\frac{\kappa/m_b}{k/m_e},\qquad
r^2=\frac{(V-E)\,m_e}{E\,m_b}.
\]

The second form follows on inserting \(\kappa^2\) and \(k^2\). The result to be shown is

\[
T\simeq P\,e^{-2\kappa d},\qquad P=\frac{16r^2}{(1+r^2)^2},\qquad e^{-2\kappa d}\ll1 .
\]

## First derivation: carry the solution back from the exit

At \(z=d\) the transmitted wave has \(\psi=t\) and \(\psi'/m_e=i(k/m_e)t\). Inside, write

\[
\psi=t\left[\cosh\kappa(z-d)+\frac ir\sinh\kappa(z-d)\right].
\]

Its value at \(d\) is \(t\). Its slope over mass there is \((\kappa/m_b)(i/r)t=i(k/m_e)t\), by the definition of \(r\), so both conditions hold at the exit.

Let \(c=\cosh\kappa d\) and \(s=\sinh\kappa d\). At the entrance, continuity of \(\psi\) gives

\[
1+R=t\left(c-\frac ir s\right).
\]

Continuity of \(\psi'/m\) gives

\[
i\frac{k}{m_e}(1-R)=\frac{\kappa}{m_b}\,t\left(-s+\frac ir c\right).
\]

Divide by \(ik/m_e\). The factor on the right becomes \(r/i=-ir\), so

\[
1-R=-irt\left(-s+\frac ir c\right)=t(c+irs).
\]

Adding the two equations removes \(R\):

\[
2=t\left[2c+i\left(r-\frac1r\right)s\right].
\]

The electrodes are identical, so incident and transmitted waves have the same velocity and \(T=|t|^2\). Take the squared modulus and use \(c^2=1+s^2\):

\[
\frac1T=c^2+\frac14\left(r-\frac1r\right)^2s^2
=1+\frac14\left(r+\frac1r\right)^2s^2 .
\]

The last step uses \(4+(r-1/r)^2=(r+1/r)^2\). Since \(P=16/(r+1/r)^2\), this is

\[
\frac1T=1+\frac4P\sinh^2\kappa d .
\]

Now set \(x=e^{-2\kappa d}\). Then \(\sinh^2\kappa d=(1-x)^2/(4x)\), and

\[
T=\frac{Px}{Px+(1-x)^2}=\frac{Px}{1+(P-2)x+x^2}.
\]

For \(x\ll1\) the denominator tends to 1 and \(T\simeq Px\). The relative error of this thick-barrier form, measured against the full \(T\), is

\[
\frac{Px}{T}-1=(P-2)x+x^2 .
\]

Because \(r+1/r\ge2\), we have \(0<P\le4\) and \(|P-2|\le2\). The error is therefore at most \(2x+x^2\) in magnitude, whatever the masses. "Thick" means \(e^{-2\kappa d}\ll1\), with no further condition on \(r\).

## Second derivation: one interface at a time

Suppose first that the barrier never ends. Inside there is then a decaying wave alone, \(Ae^{-\kappa z}\). The two conditions at \(z=0\) are

\[
1+R_0=A,\qquad i\frac{k}{m_e}(1-R_0)=-\frac{\kappa}{m_b}A .
\]

Dividing the second by \(ik/m_e\), and using \(-1/i=i\), gives \(1-R_0=irA\). The sum of the two is \(2=(1+ir)A\), so

\[
A=\frac{2}{1+ir},\qquad |A|^2=\frac{4}{1+r^2}.
\]

Next let a decaying wave arrive at the exit with amplitude \(B\). It produces a transmitted wave \(t\) and a wave \(Ce^{\kappa(z-d)}\), which decays back towards the entrance. Matching at \(z=d\) gives

\[
B+C=t,\qquad \frac{\kappa}{m_b}(-B+C)=i\frac{k}{m_e}t
\ \Rightarrow\ -B+C=\frac ir t .
\]

Subtracting and adding these equations gives \(2B=(1-i/r)t\) and \(2C=(1+i/r)t\), hence

\[
\frac tB=\frac{2r}{r-i},\qquad
\left|\frac tB\right|^2=\frac{4r^2}{1+r^2},\qquad
\rho\equiv\frac CB=\frac{r+i}{r-i}.
\]

In a thick barrier the wave returned from the exit is negligible when it reaches the entrance. Then \(B=Ae^{-\kappa d}\), and the squared factors multiply:

\[
T\simeq\frac{4}{1+r^2}\;e^{-2\kappa d}\;\frac{4r^2}{1+r^2}
=\frac{16r^2}{(1+r^2)^2}\,e^{-2\kappa d}.
\]

The prefactor is thus the product of an entrance factor and an exit factor.

The returned wave can also be kept. Let \(D\) be the total decaying amplitude at \(z=0\). At the exit it has become \(De^{-\kappa d}\). The returned wave starts there as \(\rho De^{-\kappa d}\) and reaches \(z=0\) as \(\rho xD\). The entrance is the mirror image of the exit, so it turns this wave into a decaying one with the same factor \(\rho\). By linearity,

\[
D=A+\rho^2xD\ \Rightarrow\ D=\frac{A}{1-\rho^2x},\qquad
T=\frac{Px}{|1-\rho^2x|^2}.
\]

Since \(|\rho|=1\), the denominator is \(1-2x\,\mathrm{Re}\,\rho^2+x^2\). With \(\mathrm{Re}\,\rho=(r^2-1)/(r^2+1)\),

\[
2\,\mathrm{Re}\,\rho^2=4(\mathrm{Re}\,\rho)^2-2
=4\,\frac{(r^2+1)^2-4r^2}{(r^2+1)^2}-2=2-P .
\]

The denominator is \(1+(P-2)x+x^2\), as in the first derivation.

The returned wave cannot be ignored everywhere, however. A decaying exponential alone has a constant phase and carries no current. At the exit, with both waves present, \(\mathrm{Im}(\psi^*\psi')=2\kappa|B|^2\,\mathrm{Im}\,\rho\), and \(\mathrm{Im}\,\rho=2r/(1+r^2)\). Hence

\[
j=\frac{\hbar\kappa}{m_b}\frac{4r}{1+r^2}|B|^2
=\frac{\hbar k}{m_e}\frac{4r^2}{1+r^2}|B|^2=\frac{\hbar k}{m_e}|t|^2 .
\]

The current rests on the interference of the two waves. They are equally large at the exit. Towards the entrance the returned one becomes small by comparison, in the ratio \(e^{-2\kappa(d-z)}\).

## What each derivation assumes

Both rest on the same Hamiltonian, the same matching conditions and coherent motion. The first treats the barrier as one object and needs no assumption about thickness until the last line. It gives the error of the approximation directly, but does not show which interface supplies which factor.

The second, at leading order, assumes from the start that the returned wave is negligible at the entrance. Because it treats each interface separately, it extends at once to unequal electrodes. Let the left and right electrodes have ratios \(r_L\) and \(r_R\), each formed with that electrode's \(k/m\). The transmitted flux then carries the velocity ratio \((k_R/m_R)/(k_L/m_L)=r_L/r_R\), and

\[
T\simeq\frac{r_L}{r_R}\,\frac{4}{1+r_L^2}\,\frac{4r_R^2}{1+r_R^2}\,e^{-2\kappa d}
=\frac{16\,r_Lr_R}{(1+r_L^2)(1+r_R^2)}\,e^{-2\kappa d}.
\]

For \(r_L=r_R\) the earlier prefactor returns.

## Limits of the prefactor

\(P\) is unchanged under \(r\to1/r\) and reaches its maximum of 4 at \(r=1\). There \((V-E)/m_b=E/m_e\), so \(E=Vm_e/(m_e+m_b)\). With equal masses this is \(E=V/2\), the opening case.

At low energy \(r\) is large and

\[
P\simeq\frac{16}{r^2}\simeq\frac{16\,m_bE}{m_eV}.
\]

Slow electrons have a node-like wavefunction at the barrier face, and little amplitude enters. Near the barrier top \(r\to0\) and \(P\simeq16r^2\), but \(\kappa\to0\) as well. At fixed \(d\) the barrier then ceases to be thick, and the full expression is needed.

For oblique incidence the in-plane wavevector \(q\) is conserved. Its kinetic energy, \(\hbar^2q^2/2m\) in each layer, changes the equations to \(k^2\to k^2-q^2\) and \(\kappa^2\to\kappa^2+q^2\). The matching is unaltered, so the formula holds with these values.

## Example: an AlN barrier between GaN electrodes

Take 2 nm of AlN between n-type GaN electrodes, grown in a nonpolar orientation. In that orientation the polarization has no component along the current, so a flat barrier is a reasonable start. Rough typical parameters are \(V=2\) eV, \(m_e=0.20\) and \(m_b=0.30\) in free-electron masses. Let \(E=0.10\) eV be the Fermi energy.

With \(\hbar^2/2m_0=0.0381\) eV nm²,

\[
k=\sqrt{\frac{0.20\times0.10}{0.0381}}=0.7245\ \mathrm{nm^{-1}},\qquad
\kappa=\sqrt{\frac{0.30\times1.90}{0.0381}}=3.868\ \mathrm{nm^{-1}}.
\]

The electron density \(k^3/3\pi^2\) is \(1.3\times10^{19}\) cm⁻³, which is heavy doping. The ratio is

\[
r=\frac{3.868/0.30}{0.7245/0.20}=\frac{12.89}{3.623}=3.56 .
\]

The entrance factor is 0.293 and the exit factor 3.707, so \(P=1.085\). That \(P\) is near 1 is an accident of these parameters: at \(E=0.80\) eV it would be 4. Continuity of \(\psi'\) would have given \(P=0.524\), about half. The Hermitian ordering \(m^{-1/2}p^2m^{-1/2}\) gives the same 0.524, so a factor of two in \(P\) rests on the choice of ordering.

The exponent is \(2\kappa d=15.47\), so \(e^{-2\kappa d}=1.91\times10^{-7}\) and \(T=2.07\times10^{-7}\). With all else fixed, the thickness affects the approximation as follows.

| \(d\) (nm) | full \(T\) | \(Pe^{-2\kappa d}\) | relative error |
|---|---|---|---|
| 0.25 | 0.177 | 0.157 | −11% |
| 0.50 | 0.0231 | 0.0227 | −1.9% |
| 1.00 | 4.743e-4 | 4.741e-4 | −0.04% |

The error is negative because \(P+x<2\) at these thicknesses. At 2 nm it is about \(2\times10^{-7}\) of \(T\), far below the uncertainty of the model.

For the conductance per area, sum over in-plane wavevectors with \(q<k\):

\[
\frac GA=\frac{2e^2}{h}\,\frac1{4\pi}\int_0^{k^2}T(q^2)\,d(q^2).
\]

Numerical quadrature gives 32 S/cm² at zero temperature and small bias. The average of \(T\) over these electrons is 0.48 of its normal-incidence value. Most of this reduction is the prefactor at work: for large \(r\), \(P\) is nearly proportional to \(k^2-q^2\), whose average is half its maximum.

## How far a real barrier moves the number

The masses, band offset and gap used here are rough, and strain is left out. Each change below is made alone, and each factor multiplies \(T\) at normal incidence unless stated otherwise.

One large correction is the band dispersion. An energy 1.9 eV below the conduction edge is a sizeable part of AlN's gap, \(E_g\approx6.2\) eV. Couple the conduction amplitude \(a\) to a valence amplitude \(b\) by \(Wk_z\), where \(k_z\) is the barrier wavevector:

\[
(E-V)a=Wk_zb,\qquad (E-V+E_g)b=Wk_za .
\]

Eliminating \(b\) gives \(E-V=W^2k_z^2/(E-V+E_g)\). Matching this to mass \(m_b\) at the band edge fixes \(W^2=\hbar^2E_g/2m_b\). The barrier mass then depends on energy:

\[
m_b(E)=m_b\left(1-\frac{V-E}{E_g}\right)=0.208 .
\]

If \(a\) and \(Wb\) are taken continuous at the interfaces, the same mass enters the matching, since \(k_z\) becomes \(-i\,d/dz\) in the elimination. Because \(W\) differs between GaN and AlN by about 10%, this ordering is again a modelling choice; with two bands in both materials (GaN gap 3.4 eV), the natural orderings give factors on \(T\) between about 9 and 13. Now \(\kappa=3.22\) nm⁻¹ and \(P=0.79\), and \(T\) rises to \(2.0\times10^{-6}\), a factor of 9.6. Compared with this two-band model, the parabolic barrier underestimates \(T\) by about a factor of ten. The size depends on how much of \(1/m_b\) is assigned to the valence coupling: here all of it, a Kane energy \(E_P=E_g/m_b\approx21\) eV. Keeping the free-electron term apart, \(1/m_b=1+E_P/E_g\) with \(E_P\approx14.5\) eV, gives \(\kappa=3.38\) nm⁻¹ and a factor of about 5.6 if that term is added to the conduction equation only. Added to the valence equation as well, it leaves the band-edge mass unchanged but gives \(\kappa=3.52\) nm⁻¹ and a factor of about 3.5.

Thickness matters on the same scale. Removing one m-plane atomic layer, about 0.27 nm (the a-plane step is 0.156 nm, a factor of 3.3), multiplies \(T\) by 8.1, so thin spots can dominate the leakage. A barrier mass 10% larger multiplies it by 0.51: the exponential is multiplied by 0.47, and \(P\) by 1.08 because \(r\) decreases.

A bias of 0.10 V tilts the barrier and lowers the right electrode. The field is 0.5 MV/cm if all of the bias drops across the barrier; at this doping the Thomas-Fermi screening length, about 1.7 nm, is comparable with \(d\), and only about 40% of it would. A finite-difference solution of the tilted problem, without depletion in the electrodes, gives a factor of 1.65. The field acts on the prefactor as well as on the exponent, since electrons leave with 0.20 eV of kinetic energy instead of 0.10 eV.

Image forces lower the barrier too. For a charge midway between perfect metals, the images lie at distances \(nd\) on both sides with signs \((-1)^n\). Half their interaction energy with the charge is

\[
-\frac{e^2\ln2}{4\pi\varepsilon_0\varepsilon_r d}=-0.104\ \mathrm{eV}
\qquad(\varepsilon_r=4.8).
\]

Lowering the whole barrier by this amount gives a factor of 1.6. It is neither a bound nor a close estimate. Between perfect metals the lowering is smallest at the midpoint, and the full profile, cut off at the electrode band edge, gives a factor near 8. Doped GaN screens less well than a metal. The value 4.8 is the optical permittivity of AlN, used because the traversal time \(\tau=m_bd/\hbar\kappa\approx1.3\) fs is short against the optical-phonon response. Static Thomas-Fermi screening at this density, with the optical permittivity of GaN (5.35), halves the midpoint lowering to about 0.05 eV, a factor of 1.3; with the static permittivity (9.5) it gives 0.07 eV and 1.4. The plasma energy of these electrons is only about 0.13 eV, so \(\omega_p\tau\approx0.3\) and they can follow the tunnelling electron only in part. With no carrier response the midpoint lowering is below 0.01 eV.

At 300 K, with the Fermi level held fixed, thermal occupation multiplies the zero-temperature conductance by 1.35; with the electron density held fixed instead, the factor is 1.20. Emission over the barrier carries a Boltzmann factor of about \(10^{-32}\) and can be neglected.

In a polar orientation the flat model fails outright. AlN strained to GaN carries an interface polarization charge of about 0.10 C/m², or 11 to 14 MV/cm unscreened. Screening by electrodes at this doping leaves roughly 9 to 11 MV/cm, which drops about 2 V across 2 nm, comparable with the barrier height itself, and depletes some 11 nm of GaN on one side. The potential profile must then be found before any transmission is calculated.
